# Second-Derivative Lineshape of a Broadened Two-Dimensional Interband Critical Point: a program that tests the result

```python
# Result under test: near a two-dimensional interband critical point
#     d2(eps)/dE2 = A * i**j / (E - Eg + i*Gamma)**2,
# j = number of negative reduced masses, A = amplitude (dimensionless),
# Eg = critical-point energy, Gamma = Lorentzian half width.
# Also w = Eg - E - i*Gamma. Rydberg units: hbar = 1, m = 1/2, e^2 = 2.
# The worked example uses eV and nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import least_squares
from scipy.special import digamma, wofz

RY = const.value("Rydberg constant times hc in eV")
BOHR_NM = const.value("Bohr radius") * 1e9


def curvature(func, z, h):
    """Five-point second derivative."""
    return (-func(z + 2*h) + 16*func(z + h) - 30*func(z)
            + 16*func(z - h) - func(z - 2*h)) / (12*h*h)


# ---- Prefactor of the dipole response, tested on a harmonic oscillator ----
dx = 0.02
x = np.arange(-12, 12 + dx/2, dx)
levels, states = eigh_tridiagonal(2/dx**2 + x**2/4,
                                  -np.ones(len(x) - 1)/dx**2,
                                  select="i", select_range=(0, 1))
gap = levels[1] - levels[0]
p_squared = np.sum(states[:, 0]*np.gradient(states[:, 1], dx))**2
density = 1e-3                                   # electrons per bohr^3
z_test = 0.6 + 0.1j
quantum = 32*np.pi*density*p_squared/gap**2*(1/(gap - z_test)
                                             + 1/(gap + z_test))
density_si = density/const.value("Bohr radius")**3
plasma_ev = const.hbar*np.sqrt(density_si*const.e**2
                               / (const.epsilon_0*const.m_e))/const.e
classical = (plasma_ev/RY)**2/(1 - z_test**2)
assert abs(quantum/classical - 1) < 2e-3         # finite-difference grid

# ---- Plane integral for an anisotropic minimum ----
n_theta = 600
theta = -np.pi/2 + (np.arange(n_theta) + 0.5)*np.pi/n_theta
k = np.tan(theta)
weight = np.pi/n_theta/np.cos(theta)**2
mx, my, w_test = 0.5, 1.7, 0.7 - 0.6j
plane = np.sum(weight[:, None]*weight[None, :]*2
               / (w_test + k[:, None]**2/mx + k[None, :]**2/my)**3)
plane_error = abs(plane/(np.pi*np.sqrt(mx*my)/w_test**2) - 1)
assert plane_error < 1e-4

# ---- Phases from a square lattice: one minimum, two saddles, one maximum ----
n_k, lattice_gamma = 2400, 0.02
cosine = np.cos((np.arange(n_k//2) + 0.5)*2*np.pi/n_k)
band = -2*(cosine[:, None] + cosine[None, :])
lattice = []
for name, energy, j, count in (("minimum", -4, 0, 1), ("saddle", 0, 1, 2),
                               ("maximum", 4, 2, 1)):
    errors = []
    for offset in (-1.0, 0.0, 1.5):
        z = energy + offset*lattice_gamma + 1j*lattice_gamma
        direct = np.mean(2/(band - z)**3)
        law = count*1j**j/(4*np.pi*(z - energy)**2)
        errors.append(abs(direct/law - 1))
        if offset == 0:
            phase = np.degrees(np.angle(direct*(1j*lattice_gamma)**2))
    assert max(errors) < 0.01                    # band nonparabolicity
    lattice.append((name, abs(phase), max(errors)))

# ---- Shape in x = (E-Eg)/Gamma, from differentiating the logarithm ----
xs = np.linspace(-6, 6, 120001)
shape = curvature(lambda u: -np.log(u), xs + 1j, 0.02)
x_side = abs(xs[np.argmax(shape.real)])
x_imag = abs(xs[np.argmax(shape.imag)])
assert abs(x_side - np.sqrt(3)) < 2e-3
assert abs(shape.real.max() - 1/8) < 1e-5
assert abs(x_imag - 1/np.sqrt(3)) < 2e-3
assert abs(shape.imag.max() - 3*np.sqrt(3)/8) < 1e-5
assert abs(shape.real.min() + 1) < 1e-5
half_region = xs[abs(shape) >= 0.5*abs(shape).max()]
assert abs(half_region.max() - 1) < 1e-3
inner = xs[shape.real < 0]
assert abs(inner.max() - 1) < 1e-3

# ---- Worked example: rough inputs in the regime of GaAs E1 ----
Eg, gamma, a_nm, mass = 2.9, 0.06, 0.565, 0.08
a = a_nm/BOHR_NM
n_lines, line_length = 4, 2*np.sqrt(3)*np.pi/a
P = 2*np.pi/a
directions = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1],
                       [-1, -1, 1]])/np.sqrt(3)
polarization = np.array([0.36, 0.48, 0.80])
strengths = (1 - (directions @ polarization)**2)/2
assert abs(strengths.mean() - 1/3) < 1e-12
M2 = P**2/3
A = 8*n_lines*line_length*mass*M2/(np.pi*(Eg/RY)**2)

# Absorption step from the golden rule in SI units
a_si, omega = a_nm*1e-9, Eg*const.e/const.hbar
M2_si = (2*np.pi*const.hbar/a_si)**2*strengths.mean()
joint = (2*n_lines*2*np.sqrt(3)*np.pi/a_si/(8*np.pi**3)
         * 2*np.pi*mass*const.m_e/const.hbar**2)
step_si = (np.pi*const.e**2/(const.epsilon_0*const.m_e**2*omega**2)
           * M2_si*joint)
assert abs(step_si/(np.pi*A) - 1) < 1e-6


# ---- Full energy prefactor and antiresonant term ----
def eps_full(z):
    return 1 - A*Eg**2/z**2*np.log(1 - z**2/Eg**2)


z = Eg + 0.03 + 1j*gamma


def integrand(energy):
    return 2/(energy*(energy**2 - z**2))


integral = 0
for low, high in ((Eg, 2*Eg), (2*Eg, np.inf)):
    integral += quad(lambda e: integrand(e).real, low, high, limit=200)[0]
    integral += 1j*quad(lambda e: integrand(e).imag, low, high, limit=200)[0]
assert abs((1 + A*Eg**2*integral)/eps_full(z) - 1) < 1e-6
delta = 1j*0.001*Eg
ratio = curvature(eps_full, Eg + delta, abs(delta)/20)*delta**2/A
assert abs(ratio - 1 - 2*delta/Eg) < 1e-4        # next order in delta/Eg
full_ratio = curvature(eps_full, Eg + 1j*gamma, gamma/30)*(1j*gamma)**2/A

# ---- Second difference on a measured energy grid, and its noise ----
h, noise = 0.01, 0.01


def second_difference(func, energy):
    z = energy + 1j*gamma
    return (func(z + h) - 2*func(z) + func(z - h))/h**2


peak = A/gamma**2
grid_ratio = (second_difference(lambda u: -A*np.log(u - Eg), Eg)/(-peak)).real
assert abs(grid_ratio - 1 + h**2/(2*gamma**2)) < 5e-4   # next order in h
noise_d2 = np.sqrt(6)*noise/h**2
samples = np.random.default_rng(1).normal(0, noise, (200000, 3))
sampled = np.std((samples @ np.array([1, -2, 1]))/h**2)
assert abs(sampled/noise_d2 - 1) < 0.01          # sampling error

# ---- Coulomb attraction: contact Green function in two dimensions ----
screening = 12.0
R = RY*mass/screening**2


def coulomb(z):
    xi = np.sqrt(R/(Eg - z))
    return A*(2*np.log(xi) - 2*digamma(0.5 - xi))


def contact_from_radial_equation(z):
    """Integrate the decaying solution inward; lengths in exciton radii."""
    kappa = np.sqrt((Eg - z)/R)
    r_max, r_min = 25/kappa.real, 1e-7
    sol = solve_ivp(lambda s, y: [y[1], (kappa**2*np.exp(2*s)
                                         - 2*np.exp(s))*y[0]],
                    (np.log(r_max), np.log(r_min)),
                    [1 + 0j, -kappa*r_max], method="DOP853",
                    rtol=1e-9, atol=1e-12)
    value, slope = sol.y[:, -1]
    return -2*A*(value/slope - np.log(r_min))


z1, z2 = Eg + 1j*gamma, Eg + 0.08 + 1j*gamma
radial = contact_from_radial_equation(z2) - contact_from_radial_equation(z1)
assert abs(radial/(coulomb(z2) - coulomb(z1)) - 1) < 1e-4
coulomb_ratio = curvature(coulomb, z1, gamma/30)/(-peak)
assert abs(coulomb_ratio) > 1 and np.angle(coulomb_ratio) > 0

# ---- Dispersion along the line and Gaussian disorder ----
D = 0.05


def dispersed(energy):
    w = Eg - energy - 1j*gamma
    # separate square roots keep the branch continuous in the lower half plane
    return A*(2*w + D)/(2*(np.sqrt(w)*np.sqrt(w + D))**3)


angles = (np.arange(400) + 0.5)*np.pi/400
for energy in (Eg - 0.05, Eg + 0.02, Eg + 0.1):
    w = Eg - energy - 1j*gamma
    average = A*np.mean(1/(w + D*np.sin(angles)**2)**2)
    assert abs(average/dispersed(energy) - 1) < 1e-8

gamma_l, sigma = 0.03, 0.03


def disordered(energy):
    zeta = (energy - Eg + 1j*gamma_l)/(sigma*np.sqrt(2))
    slope = -2*zeta*wofz(zeta) + 2j/np.sqrt(np.pi)
    return A*1j*np.sqrt(np.pi)/(2*sigma**2)*slope


t = np.linspace(-8*sigma, 8*sigma, 4001)
gauss = np.exp(-t**2/(2*sigma**2))
for energy in (Eg - 0.05, Eg, Eg + 0.07):
    average = A*np.sum(gauss/(energy - Eg - t + 1j*gamma_l)**2)/gauss.sum()
    assert abs(average/disordered(energy) - 1) < 1e-6

# ---- Fit one inverse-square line to each perturbed spectrum ----
E = Eg + np.linspace(-0.15, 0.15, 31)


def line(energy, centre=Eg):
    return A/(energy - centre + 1j*gamma)**2


def fit(data):
    size = abs(data).max()

    def residual(p):
        model = A*p[0]*np.exp(1j*p[1])/(E - Eg - gamma*p[2]
                                       + 1j*gamma*p[3])**2
        diff = (model - data)/size
        return np.concatenate([diff.real, diff.imag])
    best = least_squares(residual, [1, 0.1, 0, 1], xtol=1e-12, ftol=1e-12)
    assert best.success and best.x[3] > 0
    rms = np.sqrt(np.mean(best.fun**2)*2)
    return (1000*gamma*best.x[2], 1000*gamma*best.x[3],
            np.degrees(best.x[1]), best.x[0], 100*rms)


partner = 0.22
fits = {
    "prefactor + grid step": fit(second_difference(eps_full, E)),
    "Coulomb attraction": fit(curvature(coulomb, E + 1j*gamma, gamma/30)),
    "dispersion along line": fit(dispersed(E)),
    "spin-orbit partner": fit(line(E) + line(E, Eg + partner)),
    "part-Gaussian width": fit(disordered(E)),
}
assert abs(fits["dispersion along line"][0] - 500*D) < 5   # meV, misfit

# ---- Output ----
print(f"plane integral, relative error: {plane_error:.1e}")
for name, phase, error in lattice:
    print(f"lattice {name}: |phase| {phase:.2f} deg, "
          f"largest relative error {error:.1e}")
print(f"side maxima of real part at |x| = {x_side:.4f}, "
      f"height {shape.real.max():.4f} A/Gamma^2")
print(f"extrema of imaginary part at |x| = {x_imag:.4f}, "
      f"height {shape.imag.max():.4f} A/Gamma^2")
print(f"input Eg = {Eg} eV, Gamma = {gamma} eV")
print(f"input a = {a_nm} nm, reduced mass = {mass} m_e")
print(f"a = {a:.3f} bohr, Eg = {Eg/RY:.4f} Ry")
print(f"line length K = {line_length/BOHR_NM:.2f} nm^-1")
print(f"P = {P:.4f} hbar/bohr, M^2 = {M2:.4f} (hbar/bohr)^2")
print(f"amplitude A = {A:.3f}")
print(f"absorption step pi*A = {np.pi*A:.3f}; golden rule SI {step_si:.3f}")
print(f"peak modulus A/Gamma^2 = {peak:.1f} eV^-2 = {peak*RY**2:.3e} Ry^-2")
for energy in (Eg - gamma, Eg, Eg + gamma):
    value = line(energy)
    print(f"E = {energy:.2f} eV: d2eps/dE2 real {value.real + 0.0:.1f}, "
          f"imag {value.imag + 0.0:.1f} eV^-2")
print(f"side maxima at {Eg - np.sqrt(3)*gamma:.3f} and "
      f"{Eg + np.sqrt(3)*gamma:.3f} eV, height {peak/8:.1f} eV^-2")
print(f"prefactor correction 2*Gamma/Eg = {200*gamma/Eg:.2f} %; "
      f"full deviation at Eg {100*abs(full_ratio - 1):.2f} %")
print(f"grid step {1000*h:.0f} meV: centre ratio {grid_ratio:.4f}")
print(f"noise {noise} in eps -> {noise_d2:.1f} eV^-2, "
      f"peak/noise = {peak/noise_d2:.2f}")
print(f"Coulomb: screening {screening:.0f}, R = {1000*R:.2f} meV, "
      f"2D binding 4R = {4000*R:.1f} meV")
print(f"Coulomb factor at Eg: modulus {abs(coulomb_ratio):.2f}, "
      f"phase {np.degrees(np.angle(coulomb_ratio)):.1f} deg")
print(f"line dispersion D = {1000*D:.0f} meV; "
      f"partner offset = {1000*partner:.0f} meV")
print(f"part-Gaussian: Lorentz half width {1000*gamma_l:.0f} meV, "
      f"Gaussian rms {1000*sigma:.0f} meV")
print(f"fit window {E[0]:.2f} to {E[-1]:.2f} eV, {len(E)} points")
print("fits: shift meV | width meV | phase deg | A ratio | rms % of peak")
for name, values in fits.items():
    print(f"{name}: " + " | ".join(f"{v:.2f}" for v in values))
thermal_slope, warming = -0.5, 10                # meV/K (rough), K
print(f"thermal shift: {thermal_slope} meV/K (rough) x {warming} K = "
      f"{thermal_slope*warming:.1f} meV")
print("done: every assertion held")
```

Running it gives:

```
plane integral, relative error: 2.5e-11
lattice minimum: |phase| 0.14 deg, largest relative error 4.4e-03
lattice saddle: |phase| 90.00 deg, largest relative error 1.5e-04
lattice maximum: |phase| 179.86 deg, largest relative error 4.7e-03
side maxima of real part at |x| = 1.7321, height 0.1250 A/Gamma^2
extrema of imaginary part at |x| = 0.5774, height 0.6495 A/Gamma^2
input Eg = 2.9 eV, Gamma = 0.06 eV
input a = 0.565 nm, reduced mass = 0.08 m_e
a = 10.677 bohr, Eg = 0.2131 Ry
line length K = 19.26 nm^-1
P = 0.5885 hbar/bohr, M^2 = 0.1154 (hbar/bohr)^2
amplitude A = 2.110
absorption step pi*A = 6.630; golden rule SI 6.630
peak modulus A/Gamma^2 = 586.2 eV^-2 = 1.085e+05 Ry^-2
E = 2.84 eV: d2eps/dE2 real 0.0, imag 293.1 eV^-2
E = 2.90 eV: d2eps/dE2 real -586.2, imag 0.0 eV^-2
E = 2.96 eV: d2eps/dE2 real 0.0, imag -293.1 eV^-2
side maxima at 2.796 and 3.004 eV, height 73.3 eV^-2
prefactor correction 2*Gamma/Eg = 4.14 %; full deviation at Eg 3.84 %
grid step 10 meV: centre ratio 0.9864
noise 0.01 in eps -> 244.9 eV^-2, peak/noise = 2.39
Coulomb: screening 12, R = 7.56 meV, 2D binding 4R = 30.2 meV
Coulomb factor at Eg: modulus 4.07, phase 157.5 deg
line dispersion D = 50 meV; partner offset = 220 meV
part-Gaussian: Lorentz half width 30 meV, Gaussian rms 30 meV
fit window 2.75 to 3.05 eV, 31 points
fits: shift meV | width meV | phase deg | A ratio | rms % of peak
prefactor + grid step: 1.48 | 60.32 | 4.43 | 1.00 | 0.99
Coulomb attraction: -38.37 | 37.26 | 58.70 | 2.99 | 6.39
dispersion along line: 24.90 | 70.53 | -0.20 | 1.14 | 3.03
spin-orbit partner: 0.43 | 53.58 | 2.43 | 0.79 | 14.64
part-Gaussian width: 0.00 | 59.66 | 0.00 | 1.46 | 6.53
thermal shift: -0.5 meV/K (rough) x 10 K = -5.0 meV
done: every assertion held
```
